# Margin comments on the resonant phase shift, the virtual bound state and the Friedel sum

**Premises and conventions.** An impurity sits in a free-electron metal. The electrons are independent and have mass $m$. Energies are counted from the bottom of the conduction band, so $E=\hbar^2k^2/2m$. The impurity potential $V(r)$ is spherical, equal for both spins, and zero for $r>a$. The temperature is zero. One angular momentum $l\ge 1$ resonates, and the phase shifts of all other channels are zero unless a comment says otherwise. The resonant shell has $g=2(2l+1)$ states, so $g=14$ for an f shell with $l=3$ and $g=10$ for a d shell with $l=2$.

The spherical Bessel functions are $j_l$ and $n_l$, with $n_0(x)=-\cos x/x$. A prime on either one is a derivative with respect to its argument. Outside the impurity the radial function is

$$R(r)\propto\cos\eta\,j_l(kr)-\sin\eta\,n_l(kr)\;\to\;\frac{\sin(kr-l\pi/2+\eta)}{kr}\quad(r\to\infty).$$

An attractive potential thus pulls the wave inward with $\eta>0$. The claims under comment are

$$\tan\eta=\frac{\Gamma/2}{E_f-E},\qquad \Delta\rho(E)=\frac{g}{\pi}\frac{d\eta}{dE},\qquad N_f=\frac{g}{\pi}\,\eta(E_F),\qquad \rho_{\rm res}\propto\sin^2\frac{\pi N_f}{g}.$$

## Comment 1. Where the pole in $\tan\eta$ comes from

Let $\lambda(E)=aR'(a)/R(a)$ be the logarithmic derivative of the solution that is regular at the origin, taken at $r=a$. With $x=ka$, continuity of $R$ and $R'$ gives

$$\lambda=\frac{x(\cos\eta\,j_l'-\sin\eta\,n_l')}{\cos\eta\,j_l-\sin\eta\,n_l}.$$

Multiply out, collect the terms in $\sin\eta$ and in $\cos\eta$, and divide:

$$\tan\eta=\frac{x\,j_l'(x)-\lambda\,j_l(x)}{x\,n_l'(x)-\lambda\,n_l(x)}.$$

The denominator vanishes at the energy $E_f$ where $\lambda=\lambda_n\equiv x\,n_l'(x)/n_l(x)$. There the inner solution joins to $n_l$ alone, so $\cos\eta=0$.

Near $E_f$ write $\lambda_n-\lambda\simeq(E-E_f)/\varepsilon$, which defines the energy $\varepsilon$. The denominator becomes $n_l(E-E_f)/\varepsilon$. In the numerator put $\lambda=x\,n_l'/n_l$ and use the Wronskian $j_ln_l'-j_l'n_l=1/x^2$:

$$x\,j_l'-\frac{x\,n_l'}{n_l}\,j_l=\frac{x\,(j_l'n_l-j_ln_l')}{n_l}=-\frac{1}{x\,n_l}.$$

The quotient is

$$\tan\eta=\frac{\Gamma/2}{E_f-E},\qquad \frac{\Gamma}{2}=\frac{\varepsilon}{x\,n_l(x)^2}.$$

The order $E_f-E$ in the denominator goes with $\varepsilon>0$, which the next comment proves for small $ka$.

## Comment 2. Why the width is positive, and what the tail contributes

Put $u=rR$. Inside the impurity

$$u''=\Big[\frac{l(l+1)}{r^2}+\frac{2m}{\hbar^2}(V-E)\Big]u .$$

Let a dot mean $\partial/\partial E$ and differentiate the equation with respect to $E$. Multiply the result by $u$ and subtract $\dot u$ times the original equation:

$$\frac{d}{dr}\big(u\dot u'-u'\dot u\big)=-\frac{2m}{\hbar^2}u^2 .$$

The bracket vanishes at $r=0$, because $u\propto r^{l+1}$ there. Since $\lambda=a\,u'(a)/u(a)-1$, integration from $0$ to $a$ gives

$$\frac{d\lambda}{dE}=-\frac{2ma}{\hbar^2}\,\frac{\int_0^a u^2\,dr}{u(a)^2}<0 .$$

The outer logarithmic derivative $\lambda_n$ also moves with energy. For small $x$

$$n_l(x)=-\frac{(2l-1)!!}{x^{l+1}}\Big[1+\frac{x^2}{2(2l-1)}+\dots\Big],\qquad \lambda_n=-(l+1)+\frac{x^2}{2l-1}+\dots$$

With $x^2=2ma^2E/\hbar^2$ its slope is $2ma^2/[\hbar^2(2l-1)]$ to leading order. This does not vanish as $x\to0$, so it has to stay beside the inner term:

$$\frac1\varepsilon=\frac{2ma}{\hbar^2}\Big[\frac{\int_0^a u^2dr}{u(a)^2}+\frac{a}{2l-1}\Big]>0 .$$

The second term has a plain meaning. Under the centrifugal barrier the tail of $u$ falls as $r^{-l}$, and $\int_a^\infty(a/r)^{2l}dr=a/(2l-1)$. The bracket is therefore the norm of the whole quasi-bound state, tail included, divided by $u(a)^2$.

The leading form of $n_l$ turns the width into

$$\Gamma=\frac{2\varepsilon\,(ka)^{2l+1}}{[(2l-1)!!]^2}.$$

**The same law away from $E_f$.** Suppose that $ka\ll1$, that $|E-E_f|\ll\varepsilon$ and that the linear form $\lambda_n-\lambda=(E-E_f)/\varepsilon$ holds from the band bottom up to the energies of interest, $E_f$ included. Then $\lambda$ stays close to $-(l+1)$ over this range, and $x\,j_l'=l\,j_l$ to leading order. The numerator of $\tan\eta$ is $(2l+1)j_l$, with $j_l=x^l/(2l+1)!!$. Division by $n_l(E-E_f)/\varepsilon$ returns the same formula, with $k$ taken at the running energy $E$. Hence $\Gamma(E)\propto E^{\,l+1/2}$, and for an f shell $\Gamma\propto E^{7/2}$.

**A square well as a special case.** Let $V$ be constant for $r<a$, so that $u=r\,j_l(qr)$, and put $y=qa$. The radial equation gives

$$y\frac{d\lambda}{dy}=l(l+1)-y^2-\lambda-\lambda^2 .$$

At $\lambda=-(l+1)$ the right side is $-y^2$, so $d\lambda/dy=-y$. With $dE=(\hbar^2/ma^2)\,y\,dy$ this means $d\lambda/dE=-ma^2/\hbar^2$. Comparison with the general slope shows that $\int_0^au^2dr/u(a)^2=a/2$. Adding the tail,

$$\varepsilon=\frac{\hbar^2}{ma^2}\,\frac{2l-1}{2l+1}.$$

For $l=3$ the inner part is $a/2$ and the tail is $a/5$. The tail thus holds 2/7 of the norm, and leaving it out would make $\Gamma$ too large by the factor 7/5.

## Comment 3. Why a phase shift counts states

Enclose the metal in a large sphere of radius $L$ centred on the impurity, and let the wave vanish at its surface. The asymptotic form requires

$$kL-\frac{l\pi}{2}+\eta(k)=n\pi,\qquad n\ \text{integer}.$$

Neighbouring levels differ by one in $n$. Their density, for one orientation and one spin, is therefore

$$\frac{dn}{dE}=\frac1\pi\Big(L\frac{dk}{dE}+\frac{d\eta}{dE}\Big).$$

The first term is present without the impurity. The second is what the impurity adds, and it does not depend on $L$. All $g$ combinations of orientation and spin have the same $\eta$, so

$$\Delta\rho(E)=\frac g\pi\frac{d\eta}{dE}.$$

This count covers the whole sphere. The number $N_f$ used below is accordingly the number of electrons added to the $l$ channels, including the part of their charge outside $r=a$.

## Comment 4. Where the Lorentzian comes from, and which width is meant

Since $\tan\eta$ repeats after $\pi$, a branch must be chosen. The continuous branch that starts near zero far below the resonance is

$$\eta(E)=\frac\pi2+\arctan\frac{E-E_f}{\Gamma/2}.$$

It passes $\pi/2$ at $E_f$ and tends to $\pi$ far above. For an energy-dependent width, differentiation gives

$$\frac{d\eta}{dE}=\frac{\Gamma/2+(E_f-E)\,\Gamma'/2}{(E_f-E)^2+(\Gamma/2)^2},\qquad \Gamma'=\frac{d\Gamma}{dE}.$$

If $\Gamma$ is taken as constant across the resonance, the second term in the numerator drops out:

$$\Delta\rho(E)=\frac g\pi\,\frac{\Gamma/2}{(E-E_f)^2+(\Gamma/2)^2}.$$

The peak is $2g/(\pi\Gamma)$. At $E=E_f\pm\Gamma/2$ the denominator has doubled, so $\Gamma$ is the full width at half maximum. Over the whole energy axis $\eta$ rises by $\pi$, and the area is $g$. The virtual bound state therefore holds as many states as the atomic shell, spread over a width of order $\Gamma$.

## Comment 5. What happens at the band bottom

The number of added electrons is an integral over the occupied band:

$$N_f=\int_0^{E_F}\Delta\rho\,dE=\frac g\pi\,[\eta(E_F)-\eta(0)].$$

With a constant width the branch of Comment 4 gives $\eta(0)=\arctan(\Gamma/2E_f)$, which is not zero. The missing piece comes from the part of the Lorentzian that lies below the band, where the model has no states.

The width law of Comment 2 settles the matter. As $E\to0$ the width vanishes as $E^{\,l+1/2}$, so $\tan\eta\to0$. Take the case in which the impurity has no bound state in the channel $l$, and count from $\eta(0)=0$. Then

$$N_f=\frac g\pi\,\eta(E_F),$$

where $\eta(E_F)$ is computed with the width at the Fermi level, $\Gamma(E_F)$. A Lorentzian of this constant width, integrated from $-\infty$ to $E_F$, gives the same number.

## Comment 6. Why neutrality fixes the phase

Let the impurity nucleus carry $\Delta Z$ more elementary charges than the host nucleus it replaces. The potential is screened at large distance. By Gauss's law a net charge around the impurity would leave a Coulomb field there, so the added electrons must balance $\Delta Z$. The Fermi level, measured from the band bottom far away, stays that of the host. Summing over all channels gives the Friedel sum rule,

$$\Delta Z=\sum_{l'}\frac{2(2l'+1)}{\pi}\,\eta_{l'}(E_F).$$

With one nonzero phase shift the sum has one term. It then reads $N_f=\Delta Z$, and

$$\eta(E_F)=\frac{\pi\,\Delta Z}{g}.$$

The position of the resonance is no longer free. Inserting the phase into the resonance formula yields

$$E_f-E_F=\frac{\Gamma}{2}\cot\frac{\pi\,\Delta Z}{g}.$$

For $0<\Delta Z<g/2$ the cotangent is positive, and the resonance is centred above the Fermi level. The electrons it holds then occupy its lower flank.

## Comment 7. Why the resistivity contains $\sin^2\eta$ and no other angle

The partial-wave expansion with one nonzero phase shift has the scattering amplitude

$$f(\theta)=\frac{2l+1}{k}\,e^{i\eta}\sin\eta\,P_l(\cos\theta).$$

A weak electric field displaces the Fermi sphere. The deviation of the distribution at a wave vector $\mathbf k$ is proportional to $\cos\alpha$, where $\alpha$ is the angle between $\mathbf k$ and the field. Elastic scattering through an angle $\theta$, averaged over azimuth, turns $\cos\alpha$ into $\cos\theta\cos\alpha$. The deviation thus decays at the rate

$$\frac1\tau=n_i v_F\,\sigma_{\rm tr},\qquad \sigma_{\rm tr}=\int(1-\cos\theta)\,|f|^2\,d\Omega,$$

for a density $n_i$ of impurities that scatter independently, with $v_F=\hbar k_F/m$.

The function $P_l^2$ is even in $\cos\theta$, so the term with $\cos\theta$ integrates to zero. Since $\int P_l^2\,d\Omega=4\pi/(2l+1)$,

$$\sigma_{\rm tr}=\frac{4\pi}{k_F^2}(2l+1)\sin^2\eta .$$

Let $n$ be the conduction-electron density. The residual resistivity is $\rho_{\rm res}=m/(ne^2\tau)$. For an atomic fraction $c$ of impurities and $z$ conduction electrons per host atom, $n_i/n=c/z$. Together,

$$\rho_{\rm res}=\frac cz\,\frac{4\pi\hbar}{e^2k_F}\,(2l+1)\,\sin^2\frac{\pi N_f}{g}.$$

At fixed $c$, $z$ and $k_F$ it is largest for the half-filled shell, $N_f=g/2$. It takes equal values for $N_f$ and $g-N_f$.

**The role of the other channels.** Let the d channel have a phase shift $\eta_2$ beside the f-channel phase $\eta_3$. The amplitudes now interfere in the $\cos\theta$ term. With $\int\cos\theta\,P_2P_3\,d\Omega=12\pi/35$,

$$\sigma_{\rm tr}=\frac{4\pi}{k_F^2}\big[5\sin^2\eta_2+7\sin^2\eta_3-6\sin\eta_2\sin\eta_3\cos(\eta_3-\eta_2)\big].$$

To first order in $\eta_2$ the bracket changes by $-6\,\eta_2\sin\eta_3\cos\eta_3$. The plain law $\sin^2(\pi N_f/g)$ therefore rests on the premise that the neighbouring phases vanish.

## Comment 8. One illustration: cerium in lanthanum, $l=3$, 14 states

Cerium follows lanthanum in the periodic table, so $\Delta Z=1$. The impurity is modelled as a square well with a nonmagnetic f resonance in a free-electron host. The model takes an assumed Fermi wave vector of 1.3 Å$^{-1}$, an assumed well radius of 0.4 Å and an assumed 3 conduction electrons per host atom. The cerium content is 1 atomic percent. The results below belong to this model.

**Phase.** The Friedel sum gives $\eta_3(E_F)=\pi/14=$ 0.224 rad. Each of the 14 combinations of orientation and spin holds 1/14 of an electron.

**Width.** The Fermi energy is $E_F=$ 6.44 eV, and $k_Fa=$ 0.520. With $\varepsilon=5\hbar^2/(7ma^2)=$ 34.0 eV and $5!!=15$,

$$\Gamma=\frac{2\varepsilon\,(k_Fa)^7}{15^2},$$

which is 3.11 meV.

**Position.** Neutrality places the resonance at $E_f-E_F=(\Gamma/2)\cot(\pi/14)=$ 6.81 meV, above the Fermi level.

The small-$ka$ forms can be checked against the well itself. Adjust its depth so that $\lambda=\lambda_n$ at this $E_f$, and insert the full Bessel functions into the matching formula of Comment 1. The phase at $E_F$ is then 0.212 rad, to be compared with the 0.224 rad above.

**Density of states.** At the Fermi level the Lorentzian equals $(14/\pi)(2/\Gamma)\sin^2(\pi/14)=$ 142 states per eV and impurity. Its peak is 2870 states per eV. A Lorentzian of constant width cut off at the band bottom would lose 0.00107 electrons. The width law $\Gamma\propto E^{7/2}$ restores them and gives $N_f=1$.

**Resistivity.** The angular factor is $\sin^2(\pi/14)=$ 0.0495, which is also the ratio to the half-filled shell at equal $c$, $z$ and $k_F$. The residual resistivity of the model alloy is

$$\rho_{\rm res}=\frac cz\,\frac{4\pi\hbar}{e^2k_F}\,7\sin^2\frac{\pi}{14},$$

which amounts to 4.59 × 10⁻⁹ Ω m.